\section*{Reading the relaxation time of a pMOS load near its channel frequency}

A pMOS load transistor of channel length $L=$ 2 $\mu$m is biased in saturation. Its source, drain and body are held at constant potential, and a small sinusoidal voltage drives its gate. From the gate and drain currents we want the channel frequency $\omega_0$, the channel capacitance $C$, the hole mobility $\mu$, and the relaxation time $\tau$ of the one-pole charge model. The last request has a catch: the two admittances ask for different values of $\tau$.

\subsection*{The data}

Phasors vary as $e^{j\omega t}$. The real numbers $G$ and $B$ are defined by
\begin{equation}
y_{gg}=G_g+jB_g,\qquad y_{dg}=G_d-jB_d .
\end{equation}
The readings below were made for this exercise and rounded as data are. Parasitic capacitances are taken as already removed.

\begin{center}
\begin{tabular}{ll}
Quantity & Reading \\ \hline
frequency $f=\omega/2\pi$ & 400 MHz \\
overdrive $U_0=V_{SG}-|V_T|$ & 1.00 V \\
low-frequency transconductance $g_m$ & 336.0 $\mu$A/V \\
$G_g$ & 32.1 $\mu$A/V \\
$B_g$ & 230.0 $\mu$A/V \\
$G_d$ & 318.4 $\mu$A/V \\
$B_d$ & 91.0 $\mu$A/V
\end{tabular}
\end{center}

Each of the five admittances carries a rounding error of at most $\delta=$ 0.05 $\mu$A/V, and the overdrive one of at most $\delta_U=$ 0.005 V. Frequency and length are taken as free of error.

\subsection*{The distributed channel}

The premises are a long channel in strong inversion, hole drift only, constant mobility, and a depletion charge that does not vary along the channel or in time. Let $x$ run from source to drain, let $W$ be the width and $C'$ the oxide capacitance per area, and let $C'u(x,t)$ be the hole charge per area. The hole current towards the drain and the continuity equation are
\begin{equation}
i=-\mu W C' u\,\frac{\partial u}{\partial x},\qquad
\frac{\partial u}{\partial t}=\frac{\mu}{2}\,\frac{\partial^2 u^2}{\partial x^2}.
\end{equation}
In saturation $u=0$ at the drain end, so the steady profile is $U=U_0\sqrt z$ with $z=1-x/L$. Define
\begin{equation}
\omega_0=\frac{\mu U_0}{L^2},\qquad s=\frac{j\omega}{\omega_0}=j\theta,\qquad C=WLC',\qquad g_m=\omega_0 C .
\end{equation}
Let $v$ be the small rise of the source-to-gate voltage and $\tilde u$ the response of $u$. With $w=U\tilde u/(U_0v)$, linearisation gives
\begin{equation}
\frac{d^2w}{dz^2}=\frac{s}{\sqrt z}\,w,\qquad w(0)=0,\quad w(1)=1 .
\end{equation}
The small-signal hole current is $g_m v\,w'(z)$. Its value at $z=0$ leaves through the drain. Its value at $z=1$ minus that at $z=0$ charges the channel, and the gate supplies the opposite charge. Hence
\begin{equation}
y_{dg}=g_m w'(0),\qquad y_{gg}=g_m\,[w'(1)-w'(0)] .
\end{equation}

A power series solves the equation. Put $w=N(z)/N(1)$ with
\begin{equation}
N(z)=\sum_{k\ge0}a_k s^k z^{1+3k/2},\qquad a_0=1,\qquad
a_k=\frac{a_{k-1}}{(1+\frac{3k}{2})\frac{3k}{2}} .
\end{equation}
The first coefficients are $a_1=4/15$ and $a_2=1/45$. Writing $D=N(1)$ and $p=N'(1)-1$, we have
\begin{equation}
\frac{y_{dg}}{g_m}=\frac1D,\qquad \frac{y_{gg}}{g_m}=\frac pD .
\end{equation}
Expansion in $s$ gives
\begin{equation}
\frac{y_{dg}}{g_m}=1-\frac{4s}{15}\left(1-\frac{11s}{60}+\dots\right),\qquad
\frac{y_{gg}}{g_m}=\frac{2s}{3}\left(1-\frac{2s}{15}+\dots\right).
\end{equation}

\subsection*{The one-pole model}

The single relaxation-time model replaces the distributed channel by its total charge $Q$:
\begin{equation}
\frac{dQ}{dt}=\frac{Q_{eq}-Q}{\tau},\qquad Q_{eq}=\frac23\,C\,U_0(t),
\end{equation}
where $U_0(t)$ is the instantaneous overdrive. The gate supplies $dQ/dt$. With the 40/60 partition the drain current is its quasi-static value minus $\frac25\,dQ/dt$. Therefore
\begin{equation}
y_{gg}=g_m\,\frac{2s/3}{1+s\omega_0\tau},\qquad
y_{dg}=g_m\left[1-\frac{4s/15}{1+s\omega_0\tau}\right].
\end{equation}
The relative correction of next order is $-s\omega_0\tau$ in both fractions. Comparison with the distributed channel fixes it in each case:
\begin{equation}
\omega_0\tau=\frac{2}{15}\ \text{for } y_{gg},\qquad
\omega_0\tau=\frac{11}{60}\ \text{for } y_{dg}.
\end{equation}
The required times differ by the factor $11/8$, so no single $\tau$ matches both admittances to order $\omega^2$.

The gate value also depends on bias. At $V_{DS}=0$ the profile $U$ is uniform, $\tilde u$ equals $v$ at both ends, and the mean of $\tilde u/v$ along the channel is
\begin{equation}
\frac{\tanh(\sqrt s/2)}{\sqrt s/2}=1-\frac{s}{12}+\dots ,
\end{equation}
which requires $\omega_0\tau=1/12$.

\subsection*{Step 1: find the channel frequency}

The phase of $y_{dg}$ depends on $\theta=\omega/\omega_0$ but not on $g_m$. Terms up to $k=4$ give $D=D_r+jD_i$ with
\begin{equation}
D_r=1-a_2\theta^2+a_4\theta^4,\qquad D_i=a_1\theta-a_3\theta^3 ,
\end{equation}
and since $y_{dg}=g_m/D$,
\begin{equation}
T(\theta)\equiv\frac{D_i}{D_r}=\frac{B_d}{G_d}.
\end{equation}
For $0<\theta<2$ both parts are positive, $D_i$ rises and $D_r$ falls. So $T$ rises, and there is at most one root in this range. The data give $B_d/G_d=$ 0.2858 and
\begin{equation*}
\theta=\text{1.049} .
\end{equation*}
The first term left out of $D_i$, $a_5\theta^5$, is 0.43 parts per million of unity. The parameters follow:
\begin{itemize}
\item $\omega_0=\omega/\theta=$ 2.39 rad/ns;
\item $C=g_m/\omega_0=$ 140 fF;
\item $\mu=\omega_0L^2/U_0=$ 95.8 cm$^2$/(V\,s).
\end{itemize}

The gate data have not been used yet, so they can test the distributed model. To the same order $p=p_r+jp_i$ with
\begin{equation}
p_r=-4a_2\theta^2+7a_4\theta^4,\qquad p_i=\tfrac52a_1\theta-\tfrac{11}{2}a_3\theta^3 ,
\end{equation}
and the ratio of gate conductance to gate susceptance is
\begin{equation}
R(\theta)=\frac{p_rD_r+p_iD_i}{p_iD_r-p_rD_i}=\frac{G_g}{B_g}.
\end{equation}
This equation has the root $\theta_g=$ 1.051. We compare it with $\theta$ once the errors are known.

\subsection*{Step 2: find the relaxation times}

In the one-pole model a fraction proportional to $j\omega/(1+j\omega\tau)$ has a real part equal to $\omega\tau$ times its imaginary part. Applied to $y_{gg}$ and to $1-y_{dg}/g_m$, this gives two readings of the same supposed parameter:
\begin{equation}
r_g=\omega\tau_g=\frac{G_g}{B_g},\qquad
r_d=\omega\tau_d=\frac{g_m-G_d}{B_d}.
\end{equation}

\begin{center}
\begin{tabular}{llll}
Source & $\omega\tau$ & $\tau$ (ps) & $\omega_0\tau$ \\ \hline
$y_{gg}$ & 0.140 & 55.5 & 0.133 \\
$y_{dg}$ & 0.193 & 77.0 & 0.184
\end{tabular}
\end{center}

The second-order values are $2/15=$ 0.133 and $11/60=$ 0.183. Each inferred $\omega_0\tau$ lies within one percent of its own second-order value, although $\omega$ is close to $\omega_0$. The ratio $\tau_d/\tau_g$ is 1.39, against $11/8=$ 1.375.

\subsection*{Step 3: carry the errors through}

All bounds here are of first order in the reading errors. Each adds the magnitudes of the separate contributions, so it covers the worst combination of signs.

For the channel frequency, differentiate $T(\theta)=B_d/G_d$:
\begin{equation}
|\Delta\theta|\le\frac{1}{T'(\theta)}\,\frac{B_d}{G_d}\left(\frac{\delta}{B_d}+\frac{\delta}{G_d}\right).
\end{equation}
This is 0.068 percent of $\theta$, and the same percentage applies to $\omega_0$. For the other two parameters,
\begin{equation}
\frac{|\Delta C|}{C}\le\frac{|\Delta\theta|}{\theta}+\frac{\delta}{g_m},\qquad
\frac{|\Delta\mu|}{\mu}\le\frac{|\Delta\theta|}{\theta}+\frac{\delta_U}{U_0},
\end{equation}
or 0.083 and 0.57 percent. The overdrive reading contributes the larger part of the mobility error.

For the relaxation times,
\begin{equation}
\frac{|\Delta\tau_g|}{\tau_g}\le e_g=\frac{\delta}{G_g}+\frac{\delta}{B_g},\qquad
\frac{|\Delta\tau_d|}{\tau_d}\le e_d=\frac{2\delta}{g_m-G_d}+\frac{\delta}{B_d}.
\end{equation}
The numbers are 0.18 and 0.62 percent. The drain route has the larger error because $g_m-G_d$ is a small difference of two large readings, each with its own rounding error.

Two conclusions can now be drawn.

\textbf{The distributed model fits the phases of both admittances.} The error of $\theta_g$ is at most $r_g e_g/R'(\theta_g)=$ 0.0019, and that of $\theta$ at most 0.0007. The two roots differ by 0.0014, which is less than the sum of the bounds.

\textbf{The one-pole model with a single $\tau$ does not fit both admittances.} The ratio $\tau_d/\tau_g=r_d/r_g$ contains neither $\omega$ nor $\omega_0$. Its relative error is at most $e_g+e_d=$ 0.80 percent, so rounding cannot bring it down to 1.

\subsection*{Why the frequency should not be far below $\omega_0$}

To leading order the expansion of $y_{dg}$ gives
\begin{equation}
g_m-G_d=\frac{11}{225}\,g_m\theta^2 .
\end{equation}
The first term of $e_d$ therefore grows as $1/\theta^2$ when the frequency is lowered. To separate a ratio of $11/8$ from 1, the relative error must stay below $3/11$, or 27 percent. At one tenth of the present frequency, with the same $\delta$, the first term of $e_d$ alone would be 55 percent. The readings could then no longer tell the two times apart.

\subsection*{What a single $\tau$ costs}

Suppose $\tau_g$ is adopted for the whole transistor. The one-pole model then predicts
\begin{equation}
G_d=g_m\left[1-\frac{4\theta}{15}\,\frac{r_g}{1+r_g^2}\right],
\end{equation}
which is 323.1 $\mu$A/V, and misses the reading by 4.7 $\mu$A/V. If $\tau_d$ is adopted instead, the predicted gate conductance is
\begin{equation}
G_g=g_m\,\frac{2\theta}{3}\,\frac{r_d}{1+r_d^2},
\end{equation}
or 43.8 $\mu$A/V, and misses by 11.7 $\mu$A/V. Both misses are more than ten times $\delta$.

Far above $\omega_0$ the drain admittance fails for either choice. The one-pole model tends to
\begin{equation}
y_{dg}\to g_m\left(1-\frac{4}{15\,\omega_0\tau}\right),
\end{equation}
which is $-g_m$ for $\omega_0\tau=2/15$ and $-\frac{5}{11}g_m$ for $\omega_0\tau=11/60$. In the distributed channel the series for $D$ sums to a modified Bessel function,
\begin{equation}
D=\Gamma\!\left(\tfrac53\right)\left(\frac q2\right)^{-2/3}I_{2/3}(q),\qquad q=\frac43\sqrt s .
\end{equation}
For $s=j\theta$ the argument $q$ has phase $\pi/4$, so $|I_{2/3}(q)|$ grows as $e^{\mathrm{Re}\,q}/\sqrt{2\pi|q|}$. Thus $|D|$ grows without bound and $y_{dg}=g_m/D$ tends to zero. A second-order match of $\tau$ leaves this limit wrong.